# Counting electrons for strontium passivation of dimerised silicon (001)

## The problem

Before a crystalline oxide is grown on silicon (001), a fraction of a monolayer of strontium can be deposited on the clean surface. The aim is to leave no partly filled silicon orbital that could react in an uncontrolled way when oxygen is admitted.

The clean surface is dimerised: neighbouring surface atoms have joined in pairs, and every surface atom belongs to one pair. One monolayer (ML) means one adsorbed atom per silicon atom of the surface layer. Strontium has two valence electrons.

What strontium coverage fills every dangling orbital of the dimerised surface? What areal density is this, and how long does the deposition take at a flux of $10^{13}\ \mathrm{cm^{-2}\,s^{-1}}$ if every arriving atom sticks?

## A tempting solution

In the bulk, each silicon atom has four neighbours and contributes one electron to each of its four bonds. Cutting the crystal along (001) removes two neighbours from each surface atom. Each surface atom therefore has two broken bonds, each an orbital with one electron and room for one more. Two electrons are missing per surface atom, and one strontium atom supplies two. The coverage should be one strontium atom per surface atom, or 1 ML.

## Where it goes wrong

The arithmetic is right, but it describes a different surface. It counts the broken bonds of the crystal as cut, whereas the strontium lands on a surface that has already dimerised.

Consider two neighbouring surface atoms. As cut, they have four broken bonds between them, holding four electrons. When they form a dimer, one orbital of each atom points towards the partner. These two orbitals combine into a bonding and an antibonding state, and their two electrons fill the bonding state. That is an ordinary covalent bond, and it needs nothing from strontium. The tempting solution supplies two electrons for orbitals that are no longer dangling.

The same numbers follow from coordinates alone. If all neighbours within bonding distance are counted in a silicon slab, two surface atoms lack four neighbours before dimerisation and two afterwards.

## The right count

**Electrons per dimer.** After the dimer bond has formed, each of the two atoms keeps one dangling orbital with one electron. An orbital holds two electrons of opposite spin, so

$$
N_{\text{capacity}} = 2\times 2 = 4,\qquad N_{\text{present}} = 2\times 1 = 2,
$$

$$
N_{\text{missing}} = N_{\text{capacity}}-N_{\text{present}} = 4-2 = 2 .
$$

**Strontium per dimer.** Let $n$ strontium atoms per dimer each give up two electrons. Complete filling requires

$$
2+2n=4 \quad\Longrightarrow\quad n=1 .
$$

**Coverage.** A dimer contains two surface atoms, and coverage is counted per surface atom:

$$
\theta=\frac{n}{2}=\frac12\ \text{ML}.
$$

Half a monolayer of strontium therefore fills every dimer dangling orbital. This rests on four conditions: the dimer bonds survive, the surface has no steps, vacancies or other adsorbates, the strontium electrons really go to the silicon orbitals, and those orbitals lie below the states of the silicon conduction band. The last two are questions of energy, which counting cannot answer; they are taken up below.

**Areal density.** Before they pair, the surface atoms form a square net of spacing $d=a/\sqrt2$, where $a=0.5431$ nm is the cubic lattice parameter. Pairing shifts the atoms but does not change their number per area. Each atom therefore accounts for the area $d^2=a^2/2$, and a dimer for twice that, $a^2$. With one strontium atom per dimer,

$$
N_{\text{Sr}}=\frac{1}{a^2}=\frac{1}{(0.5431\times10^{-7}\ \text{cm})^2}=3.39\times10^{14}\ \mathrm{cm^{-2}},
$$

which is half of the surface-atom density $2/a^2=6.78\times10^{14}\ \mathrm{cm^{-2}}$.

**Time.** With unit sticking,

$$
t=\frac{3.39\times10^{14}\ \mathrm{cm^{-2}}}{10^{13}\ \mathrm{cm^{-2}\,s^{-1}}}\approx 34\ \text{s}.
$$

The tempting answer would have doubled both the dose and the time.

## Other coverages and other surfaces

At a general coverage $\theta$ there are $2\theta$ strontium atoms per dimer, which bring $4\theta$ electrons. The filled fraction of the dangling orbitals is then

$$
f=\frac{2+4\theta}{4}=\frac12+\theta,\qquad 0\le\theta\le\tfrac12 .
$$

The clean surface is half filled and the surface with $\theta=1/2$ is full. At $\theta=1/4$ there are three electrons for every four places. This is an average: the count does not say whether all dimers hold three electrons, or half of them hold four and the others two.

Beyond half a monolayer, $4\theta-2$ electrons per dimer find no room in the dangling orbitals. At 1 ML this excess is two. One place for them is the antibonding state of the dimer bond. If it were filled, the bonding and antibonding states would both be occupied and the net bond would be lost. The pair of atoms would then have four filled non-bonding orbitals with eight electrons: four of its own and four from two strontium atoms. So 1 ML is the right answer for a surface without dimers.

Both cases fit into one formula. Let a fraction $p$ of the surface atoms be dimerised. A dimerised atom lacks one electron and an undimerised atom lacks two, so the average number missing per surface atom is

$$
p\times1+(1-p)\times2=2-p .
$$

Since each strontium atom supplies two,

$$
\theta=\frac{2-p}{2},
$$

which gives $1/2$ for $p=1$ and $1$ for $p=0$.

## Does buckling change the answer?

On the clean surface the dimers tilt, with one atom up and one down, and charge moves towards the upper atom. It might seem that one dangling orbital is then already full and the demand for electrons has changed.

A model with two orbitals settles this. Let the dangling orbitals of one dimer have energies $\varepsilon+\delta$ and $\varepsilon-\delta$, where $\delta$ measures the asymmetry due to tilting, and let $w$ be the coupling between them. The allowed energies $E$ satisfy

$$
\det\begin{pmatrix}\varepsilon+\delta-E & w\\ w & \varepsilon-\delta-E\end{pmatrix}
=(\varepsilon-E)^2-\delta^2-w^2=0 ,
$$

so that

$$
E_\pm=\varepsilon\pm\sqrt{\delta^2+w^2}.
$$

For every $\delta$ there are two states, with room for four electrons. Tilting moves the two electrons already present towards one atom, but it creates neither an electron nor a place. Two are still missing.

The model also shows what filling does to the tilt. With two electrons, both in the lower state, the electronic energy is

$$
2E_-=2\varepsilon-2\sqrt{\delta^2+w^2},
$$

which falls as $|\delta|$ grows, so the electrons favour tilting. With four electrons it is

$$
2E_-+2E_+=4\varepsilon ,
$$

which does not depend on $\delta$. In this model, which omits elastic energy and the repulsion between electrons, a filled dimer gains nothing by tilting.

## From orbitals to bands

Dimers on a surface interact, so their levels broaden into bands. The number of states is conserved: two dangling orbitals per dimer give two dimer bands, each holding two electrons per dimer. The clean surface has electrons for one of these bands, and half a monolayer of strontium supplies those for the other.

The count can be followed in a slab 12 layers thick, with one dimer per surface cell and 24 silicon atoms in that cell. The atoms bring $24\times4=96$ valence electrons. On the lower face, two atoms each have two broken bonds that are taken to be passivated and are left out of the count, together with their four electrons. This leaves

$$
96-4=92\ \text{electrons}.
$$

The slab has 45 silicon–silicon bonds, including the dimer bond, and two dangling orbitals. The states to be filled number $45+2=47$, with room for $2\times47=94$ electrons. Again two are missing.

Whether these 47 states are separated from the rest by a gap is a matter of energy. It was examined with a nearest-neighbour tight-binding model having one $s$, three $p$ and one additional excited $s$ orbital per atom (the sp3s* model), with untilted dimers. Its parameters are fitted to bulk silicon and give a bulk gap of 1.17 eV. They do not determine the electric potential at the surface.

With the bulk parameters unchanged, there is no gap at the predicted count: the upper dimer band overlaps the next band by 0.28 eV. In that situation some of the added electrons would go into the next band, and the dangling orbitals would not be completely filled. The condition on the conduction band is therefore a real one.

To impose it, the potential energy of the dimer atoms was lowered in steps, with everything else held fixed:

| Potential energy on dimer atoms (eV) | Gap above 47 filled bands (eV) |
|---:|---:|
| 0.0 | −0.28 |
| −0.5 | −0.02 |
| −1.0 | 0.30 |
| −1.5 | 0.61 |

A negative entry means overlap. The value −1.0 eV is used from here on, because it is the first in the scan with a gap of at least 0.2 eV. This choice puts the condition in by hand, so the model does not prove that the real surface satisfies it. It does allow the consequences to be tested.

- The upper dimer band ends at 0.62 eV above the bulk valence edge and the next band begins at 0.92 eV, which leaves the gap of 0.30 eV.
- If one more band is filled, by four added electrons instead of two, there is no gap: the bands overlap by 0.14 eV. The size of this overlap depends on the slab thickness and grows to about 0.2 eV for 20 to 28 layers.
- On average, 76 % of the upper dimer band lies on the two dimer atoms, against 16 % for the next band. Of the two added electrons, $2\times0.76\approx1.5$ sit on the dimer atoms and the rest on atoms below.

Two features of these numbers need care. The next band begins 0.25 eV below the bulk conduction edge of 1.17 eV. Its lowest state is therefore not an ordinary bulk conduction state, and its origin was not examined. Further, the clean slab shows a gap of 0.01 eV on the 8 × 8 mesh of wave vectors used here, but this is no sign of an insulating surface. The gap vanishes on a finer mesh, and in slabs of 20 to 28 layers the bands overlap by 0.05 to 0.07 eV. The upper dimer band reaches down to −0.11 eV, below the bulk valence edge at zero, so in a thick crystal the two would overlap. The real clean surface has tilted dimers, which this slab leaves out.

## Filled bands and full orbitals

One may also ask how many electrons sit in a single dangling hybrid, the orbital of $s$ and $p$ character that points out of a dimer atom. In the slab it holds 1.09 electrons on the clean surface and 1.67 after two electrons per dimer are added. The ideal values would be 1 and 2.

This does not contradict the count. A dangling hybrid is not an energy eigenstate, since it mixes with the neighbouring bonds. Part of it belongs to bonding states that were full from the start, and part to conduction states that remain empty. The second part keeps its population below two even when both dimer bands are completely full. "Every dangling orbital is filled" is thus a statement about bands: every state derived from the dangling orbitals and lying below the gap is occupied.

## Does strontium give up its electrons?

The count assumed that strontium donates both valence electrons. The condition for this can be seen by coupling one dangling state at energy zero to one strontium state at energy $\Delta>0$, with coupling $g$. Let $c_D$ and $c_S$ be the amplitudes on the two orbitals. The strontium row of the eigenvalue equation is

$$
g\,c_D+\Delta\,c_S=E\,c_S
\quad\Longrightarrow\quad
\frac{c_S}{c_D}=\frac{g}{E-\Delta}.
$$

For $|g|\ll\Delta$ the lower state has $E\approx-g^2/\Delta$, which is negligible beside $\Delta$. Hence $c_S/c_D\approx-g/\Delta$, and two electrons in this state leave on strontium the charge

$$
2\,|c_S|^2\approx\frac{2g^2}{\Delta^2}
$$

in units of the electron charge. There is still one low state and one high state. Mixing shares some charge between the atoms, but it does not change how many states must be filled. The count therefore does not require an ion with charge exactly $+2$.

If instead the strontium level lies far below the dangling state, the lower state is mainly strontium. The atom then keeps its pair, and the dangling state gains almost nothing.

Both cases were tested in the slab by adding one strontium orbital per dimer, placed in the valley between dimer rows and coupled to the four nearest dangling hybrids with a strength of −0.5 eV. The cell is now neutral with $92+2=94$ electrons. The levels are round model values, not computed properties of strontium.

- With the level at 3.0 eV, 0.11 electrons remain on strontium, and each dangling hybrid holds 1.65. The gap is still 0.30 eV.
- With the level at −3.0 eV, strontium keeps 1.92 electrons, and each hybrid holds 1.12, close to the clean value of 1.09.

The second case is a hypothetical control. It shows that two valence electrons per adsorbed atom are not enough by themselves: their level must also lie above the dimer bands. Strontium is a strongly electropositive metal with loosely bound valence electrons, which is why the first case is the reasonable picture for it.

## The real deposition

Strontium can be evaporated onto clean silicon in ultrahigh vacuum, with the substrate at very roughly 900 K. The chosen flux corresponds to about one monolayer per minute, a plausible order of magnitude for such growth. If only a fraction $S$ of the atoms sticks, the time becomes $34\ \text{s}/S$; the required coverage is unchanged.

The count also assumed a perfect dimer layer, which a real wafer does not have. As an example, take 5 % of the dimers to be missing. Each missing dimer removes two dangling orbitals but exposes second-layer atoms with four broken bonds. If these stay open, the electrons needed per original dimer site are

$$
2(1-0.05)+4(0.05)=2.10,
$$

and the coverage rises to $2.10/4=0.525$ ML, still referred to the perfect layer. If the exposed atoms instead bond completely with one another in pairs, the need is $2(1-0.05)=1.90$ electrons, and the coverage falls to 0.475 ML. Defects at this level move the ideal dose by up to 5 % of its value, in a direction that depends on how they rebond.

An error in the dose can be converted into missing electrons. If, for example, the strontium supply on a perfect surface is 5 % short, the missing electrons number

$$
0.05\times3.39\times10^{14}\times2\approx3.4\times10^{13}\ \mathrm{cm^{-2}}.
$$

This is large beside the roughly $10^{11}$ to $10^{12}\ \mathrm{cm^{-2}}$ of electrically active defects at issue in transistor interfaces. It should not be read as a trap density of the finished stack, however, because the missing electrons may be shared among dimers and the later oxide growth changes the bonding.

Temperature blurs the filling without changing the count. At 900 K the thermal energy is $k_BT=0.078$ eV, and for the model gap of $E_g=0.30$ eV

$$
e^{-E_g/2k_BT}=e^{-0.30/0.155}\approx0.14 .
$$

This factor governs excitation across the gap when the Fermi level lies near its middle; it is not itself the fraction of empty states. It is not small, so in this model some electrons are excited during deposition and return on cooling. Since the gap depends on the potential chosen above, the factor shows the sensitivity and does not predict the real surface.

Finally, the count identifies the coverage at which the dimer bands are closed. It does not show that this arrangement has the lowest energy, or how well it withstands oxygen. Those questions need total energies and reaction barriers. The values used here are collected in the numerical output below.

## Computed values

```
Si lattice parameter a: 0.5431 nm
surface atom spacing: 0.3840 nm
Si-Si bond and model dimer length: 0.2352 nm
broken bonds per two surface atoms, as cut: 4
dangling orbitals per dimer: 2
slab: 24 Si atoms, 45 Si-Si bonds per cell
electrons in clean slab cell: 92
bond plus dangling states to fill: 47
electrons needed per dimer: 2
Sr atoms per dimer: 1.0
Sr coverage: 0.50 ML
surface Si density (1 ML): 6.781e+14 cm^-2
Sr density at filling: 3.390e+14 cm^-2
bulk model gap: 1.17 eV
dimer potential 0.0 eV: gap at predicted count -0.28 eV
dimer potential -0.5 eV: gap at predicted count -0.02 eV
dimer potential -1.0 eV: gap at predicted count 0.30 eV
dimer potential -1.5 eV: gap at predicted count 0.61 eV
dimer potential used below: -1.0 eV
clean symmetric-dimer gap (negative = overlap): 0.01 eV
upper dimer band, lowest energy: -0.11 eV
upper dimer band, highest energy: 0.62 eV
slab conduction minimum: 0.92 eV
gap after two added electrons: 0.30 eV
gap after four added electrons: -0.14 eV
upper dimer band weight on dimer atoms: 0.76
next band weight on dimer atoms: 0.16
electrons per dangling hybrid, clean: 1.09
electrons per dangling hybrid, two added: 1.67
model Sr level, donating case: 3.0 eV
model Sr level, deep control: -3.0 eV
model Sr-hybrid coupling: -0.5 eV
gap with donating Sr: 0.30 eV
electrons left on donating Sr: 0.11
electrons kept by deep control level: 1.92
electrons per hybrid, donating Sr: 1.65
electrons per hybrid, deep control: 1.12
chosen Sr flux: 1.0e+13 cm^-2 s^-1
deposition time, unit sticking: 33.9 s
chosen dose shortage: 5 %
missing electrons at that shortage: 3.39e+13 cm^-2
chosen missing-dimer fraction: 5 %
orbitals exposed per missing dimer: 4
coverage needed, exposed atoms open: 0.525 ML
coverage needed, exposed atoms rebonded: 0.475 ML
rough deposition temperature: 900 K
thermal energy kT: 0.0776 eV
thermal factor exp(-gap/2kT): 1.4e-01
```
